# Gibbs energy minimisation with element multipliers and condensed-phase detection: a program that tests the result

```python
# RESULT UNDER TEST
# For an ideal gas with inert argon plus pure condensed phases, the global
# minimum of G at fixed T, p and element totals b is characterised by element
# multipliers lam: gas potentials equal formula.lam, and each condensed phase
# has amount m >= 0, slack s = g - formula.lam >= 0, and m*s = 0.
# Finite multipliers are sought only where a strictly positive composition
# of the allowed species satisfies the atom balance.
# Energies inside the solver are in units of RT; amounts are mol per mol Mo fed.
# A, C: element-by-species matrices of gas and condensed phases.
# x: gas mole fractions; free: argon mole fraction; tau: barrier parameter.
# Formation energies are rough rounded values for the Mo-S-O-H system at 1000 K.
import re
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog, minimize_scalar, brentq
from scipy.special import xlogy

T = 1000.0
P_TORR = 100.0
RT = const.R * T / 1000.0                       # kJ/mol
LNP = np.log(P_TORR * const.torr / 1.0e5)
ARGON = 1000.0
ELEMENTS = ["H", "O", "S", "Mo"]
GAS = {"H2": 0., "O2": 0., "S2": 0., "H2O": -190., "H2S": -40.,
       "SO2": -290., "SO3": -295., "MoO3": -300., "H2MoO4": -640.,
       "Mo3O9": -1400.}
SOLIDS = {"MoS2(s)": -215., "MoO2(s)": -410., "MoO3(s)": -490.,
          "Mo(s)": 0., "S(l)": 5.}


def formula_matrix(names):
    matrix = np.zeros((4, len(names)))
    for k, name in enumerate(names):
        for element, count in re.findall(r"(Mo|H|O|S)(\d*)", name):
            matrix[ELEMENTS.index(element), k] += int(count or 1)
    return matrix


def gibbs(n_gas, n_solid, gas, solids, argon=ARGON):
    """Total G/RT straight from its definition."""
    total = argon + np.sum(n_gas)
    g = np.array(list(gas.values())) / RT
    d = np.array(list(solids.values())) / RT
    value = np.sum(n_gas * (g + LNP)) + np.sum(xlogy(n_gas, n_gas / total))
    return value + argon * (LNP + np.log(argon / total)) + n_solid @ d


def gas_response(lam, A, c):
    """Fractions, argon fraction, gas atom totals and their derivative."""
    x = np.exp(A.T @ lam - c)
    free = 1.0 - x.sum()
    total = ARGON / free
    Ax = A @ x
    H = total * (A * x) @ A.T + total / free * np.outer(Ax, Ax)
    return x, free, total * Ax, H


def solve(b, gas=GAS, solids=SOLIDS):
    A, C = formula_matrix(gas), formula_matrix(solids)
    g = np.array(list(gas.values())) / RT
    d = np.array(list(solids.values())) / RT
    c = g + LNP
    per_atom = np.concatenate([-g / A.sum(0), -d / C.sum(0)])
    lam = -(per_atom.max() + 3.0) * np.ones(4)

    def merit(v, tau):
        free = 1.0 - np.exp(A.T @ v - c).sum()
        s = d - C.T @ v
        if free <= 0 or np.any(s <= 0):
            return np.inf
        return -b @ v - ARGON * np.log(free) - tau * np.log(s).sum()

    path = []
    for tau in 10.0 ** -np.arange(0, 7):
        for _ in range(300):
            x, free, atoms, H = gas_response(lam, A, c)
            s = d - C.T @ lam
            grad = atoms - b + C @ (tau / s)
            hess = H + (C * (tau / s**2)) @ C.T
            hess = hess + 1e-4 * np.linalg.norm(grad) * np.eye(4)
            step = -np.linalg.solve(hess, grad)
            slope = grad @ step
            if -slope < 1e-12 * tau:
                break
            step *= min(1.0, 4.0 / np.abs(step).max())
            slope = grad @ step
            old, t = merit(lam, tau), 1.0
            while (merit(lam + t * step, tau)
                   > old + 1e-4 * t * slope + 1e-12 * abs(old)) and t > 1e-14:
                t *= 0.5
            lam = lam + t * step
        x, free, atoms, H = gas_response(lam, A, c)
        s = d - C.T @ lam
        primal = gibbs(ARGON / free * x, tau / s, gas, solids)
        dual = b @ lam + ARGON * (np.log(free) + LNP)
        path.append((tau, primal, dual))

    active = [k for k in range(len(d)) if tau / s[k] > s[k]]
    for _ in range(12):
        for _ in range(60):
            x, free, atoms, H = gas_response(lam, A, c)
            Ca, q = C[:, active], len(active)
            K = np.block([[H, Ca], [Ca.T, np.zeros((q, q))]])
            rhs = np.concatenate([b - atoms, d[active] - Ca.T @ lam])
            answer = np.linalg.solve(K, rhs)
            step, m_active = answer[:4], answer[4:]
            size = np.abs(step).max()
            step = step * min(1.0, 2.0 / max(size, 1e-300))
            while np.exp(A.T @ (lam + step) - c).sum() >= 1.0:
                step = 0.5 * step
            lam = lam + step
            if size < 1e-11:
                break
        slack = d - C.T @ lam
        if q and m_active.min() < -1e-10:
            active.pop(int(np.argmin(m_active)))
        elif len(d) and slack.min() < -1e-9:
            active.append(int(np.argmin(slack)))
        else:
            break
    else:
        raise RuntimeError("active set did not settle")
    x, free, atoms, H = gas_response(lam, A, c)
    m = np.zeros(len(d))
    m[active] = m_active
    n = ARGON / free * x
    return dict(lam=lam, n=n, m=m, slack=slack, x=x, free=free, path=path,
                G=gibbs(n, m, gas, solids), balance=A @ n + C @ m - b)


def feed(h2, h2s, o2=0.0):
    """Element totals for one MoO3 with H2, H2S and O2."""
    return np.array([2 * h2 + 2 * h2s, 3 + 2 * o2, h2s, 1.0])


def possible_decrease(b, n, m):
    """Linear-program bound on G(n, m) - G_min, without multipliers."""
    mu = np.array(list(GAS.values())) / RT + LNP + np.log(n / (ARGON + n.sum()))
    cost = np.concatenate([mu, np.array(list(SOLIDS.values())) / RT])
    M = np.hstack([formula_matrix(GAS), formula_matrix(SOLIDS)])
    lp = linprog(cost, A_eq=M, b_eq=b, bounds=(0, None), method="highs")
    assert lp.success
    return cost @ np.concatenate([n, m]) - lp.fun


def largest_common_amount(b, names):
    """Largest t for which every named species can have amount >= t."""
    M = formula_matrix(names)
    M = np.column_stack([M, M.sum(axis=1)])
    cost = np.zeros(M.shape[1])
    cost[-1] = -1.0
    lp = linprog(cost, A_eq=M, b_eq=b, bounds=(0, None), method="highs")
    assert lp.success
    return lp.x[-1]


# First and second derivatives of G at an arbitrary composition
rng = np.random.default_rng(3)
n0 = rng.uniform(1.0, 5.0, len(GAS))
v = rng.normal(size=len(GAS))
zero = np.zeros(len(SOLIDS))
G0 = gibbs(n0, zero, GAS, SOLIDS)
N0 = ARGON + n0.sum()
for i in range(len(GAS)):
    e = np.eye(len(GAS))[i] * 1e-3
    numeric = (gibbs(n0 + e, zero, GAS, SOLIDS)
               - gibbs(n0 - e, zero, GAS, SOLIDS)) / 2e-3
    mu_i = list(GAS.values())[i] / RT + LNP + np.log(n0[i] / N0)
    assert abs(numeric - mu_i) < 1e-5
h = 1e-2
second = (gibbs(n0 + h * v, zero, GAS, SOLIDS) - 2 * G0
          + gibbs(n0 - h * v, zero, GAS, SOLIDS)) / h**2
squares = np.sum(n0 * (v / n0 - v.sum() / N0)**2) + ARGON * (v.sum() / N0)**2
assert abs(second / squares - 1) < 1e-3

# Positivity condition: fails for the dry gas without condensed phases
FEEDS = {"A sulfur-poor": feed(5, 1), "B sulfur-rich": feed(5, 5),
         "C hydrogen-rich": feed(100, 1), "D oxygen leak": feed(5, 5, 20)}
wet_feed = FEEDS["B sulfur-rich"] + formula_matrix(["H2O"])[:, 0]
all_names = list(GAS) + list(SOLIDS)
for b in list(FEEDS.values()) + [wet_feed]:
    assert largest_common_amount(b, all_names) > 1e-3
common_dry = largest_common_amount(FEEDS["B sulfur-rich"], list(GAS))
common_wet = largest_common_amount(wet_feed, list(GAS))
assert abs(common_dry) < 1e-6 and common_wet > 1e-3


def check_equilibrium(b, r):
    """Balance, signs, complementarity and global optimality."""
    assert np.abs(r["balance"]).max() < 1e-8
    assert r["m"].min() > -1e-9 and r["slack"].min() > -1e-8
    assert np.abs(r["m"] * r["slack"]).max() < 1e-8
    bound = possible_decrease(b, r["n"], r["m"])
    assert abs(bound) < 1e-4              # linear-program feasibility error
    return bound


results, bounds_lp = {}, {}
for label, b in FEEDS.items():
    results[label] = solve(b)
    bounds_lp[label] = check_equilibrium(b, results[label])
rA, rB = results["A sulfur-poor"], results["B sulfur-rich"]
phases = {label: [name for name, m in zip(SOLIDS, r["m"]) if m > 1e-8]
          for label, r in results.items()}
assert len({tuple(p) for p in phases.values()}) == 4

# Gas atom totals: derivative matrix against finite differences
A_gas = formula_matrix(GAS)
c_gas = np.array(list(GAS.values())) / RT + LNP
H_formula = gas_response(rB["lam"], A_gas, c_gas)[3]
H_numeric = np.column_stack([
    (gas_response(rB["lam"] + e, A_gas, c_gas)[2]
     - gas_response(rB["lam"] - e, A_gas, c_gas)[2]) / 2e-5
    for e in np.eye(4) * 1e-5])
assert np.allclose(H_formula, H_numeric, rtol=1e-6, atol=1e-6)

# Multipliers are derivatives of minimum G with respect to element totals
price_error = 0.0
for j in range(4):
    e = np.eye(4)[j] * 1e-3
    slope = (solve(FEEDS["A sulfur-poor"] + e)["G"]
             - solve(FEEDS["A sulfur-poor"] - e)["G"]) / 2e-3
    price_error = max(price_error, abs(slope - rA["lam"][j]))
assert price_error < 1e-4

# Barrier duality gap
for tau, primal, dual in rB["path"][:4]:
    assert abs((primal - dual) / (len(SOLIDS) * tau) - 1) < 0.01
    assert dual <= rB["G"] + 1e-7 and primal >= rB["G"] - 1e-4

# Direct search over reaction extents in a reduced species list
small_gas = {k: GAS[k] for k in ("H2", "H2O", "H2S")}
small_solids = {k: SOLIDS[k] for k in ("MoS2(s)", "MoO2(s)", "Mo(s)")}


def direct_search(b):
    def energy(sulfide, metal):
        oxide = 1.0 - sulfide - metal
        h2s = b[2] - 2 * sulfide
        h2o = b[1] - 2 * oxide
        h2 = b[0] / 2 - h2s - h2o
        return gibbs(np.array([h2, h2o, h2s]),
                     np.array([sulfide, oxide, metal]), small_gas, small_solids)

    def best_metal(sulfide):
        top = 1.0 - sulfide
        trial = minimize_scalar(lambda y: energy(sulfide, y), bounds=(0, top),
                                method="bounded", options={"xatol": 1e-10})
        return min((energy(sulfide, y), y) for y in (0.0, trial.x, top))

    outer = minimize_scalar(lambda z: best_metal(z)[0], bounds=(0, b[2] / 2),
                            method="bounded", options={"xatol": 1e-10})
    metal = best_metal(outer.x)[1]
    return np.array([outer.x, 1 - outer.x - metal, metal])


search_error = 0.0
for label in ("A sulfur-poor", "C hydrogen-rich"):
    brute = direct_search(FEEDS[label])
    reduced = solve(FEEDS[label], small_gas, small_solids)["m"]
    search_error = max(search_error, np.abs(brute - reduced).max())
assert search_error < 1e-5

# Supersaturation of gas-only equilibrium does not identify final phases
wet = solve(wet_feed)
bounds_lp["wet"] = check_equilibrium(wet_feed, wet)
wet_phases = [name for name, m in zip(SOLIDS, wet["m"]) if m > 1e-8]
gas_only = solve(wet_feed, GAS, {})
assert np.abs(gas_only["balance"]).max() < 1e-8
C_all = formula_matrix(SOLIDS)
d_all = np.array(list(SOLIDS.values())) / RT
slack_gas_only = d_all - C_all.T @ gas_only["lam"]
assert np.sum(slack_gas_only < 0) > len(wet_phases)
gas_only_bound = possible_decrease(wet_feed, gas_only["n"], zero)
assert gas_only_bound > 1.0


# Boundary at which MoO2 just disappears
def oxide_boundary(extra=0.0):
    others = {k: g for k, g in SOLIDS.items() if k != "MoO2(s)"}
    others["MoS2(s)"] += extra
    oxide = formula_matrix(["MoO2(s)"])[:, 0]

    def oxide_slack(sulfur):
        lam = solve(feed(5, sulfur), GAS, others)["lam"]
        return SOLIDS["MoO2(s)"] / RT - oxide @ lam
    return brentq(oxide_slack, 2.004, 2.1, xtol=1e-10)


reaction = (SOLIDS["MoS2(s)"] + 2 * GAS["H2O"]
            - SOLIDS["MoO2(s)"] - 2 * GAS["H2S"])
boundary = oxide_boundary()
boundary_formula = 2 + 3 * np.exp(reaction / (2 * RT))
assert abs(boundary - boundary_formula) < 1e-4
oxide_index = list(SOLIDS).index("MoO2(s)")
assert solve(feed(5, boundary - 0.02))["m"][oxide_index] > 1e-3
assert solve(feed(5, boundary + 0.02))["m"][oxide_index] == 0.0

# Rough sizes of neglected effects
lattice_nm, layer_nm, separation_mev = 0.32, 0.62, 20.0
cell_nm2 = np.sqrt(3) / 2 * lattice_nm**2
monolayer_kj = (separation_mev * 1e-3 * cell_nm2 * 100
                * const.e * const.N_A / 1000)
boundary_data = oxide_boundary(10.0)
boundary_mono = oxide_boundary(monolayer_kj)
virial_cm3 = 100.0
imperfection = virial_cm3 * 1e-6 * P_TORR * const.torr / (const.R * T)
with_hs = solve(FEEDS["B sulfur-rich"], {**GAS, "HS": 60.0})
hs_fraction = with_hs["x"][-1]
hs_change = abs(with_hs["m"][0] - rB["m"][0])
radius_cm, length_cm, flow_sccm, diffusivity = 1.25, 20.0, 100.0, 3.0
flow = flow_sccm / 60 * T / 273.15 * 760 / P_TORR
residence = np.pi * radius_cm**2 * length_cm / flow
diffusion = radius_cm**2 / diffusivity
supply_umol, area_cm2 = 1.0, 100.0
layers = supply_umol * 1e-6 * const.N_A * cell_nm2 / (area_cm2 * 1e14)

print(f"T = {T:.0f} K; p = {P_TORR:.0f} Torr; RT = {RT:.4f} kJ/mol")
print(f"ln(p/1 bar) = {LNP:.4f}; Ar/Mo = {ARGON:.0f} mol/mol")
print("Rough formation energies, kJ/mol:")
items = list(GAS.items()) + list(SOLIDS.items())
for k in range(0, len(items), 5):
    print("  " + ", ".join(f"{a} {g:.0f}" for a, g in items[k:k + 5]))
print("Element totals [H, O, S, Mo] and amounts, mol per mol Mo:")
for label, b in FEEDS.items():
    r = results[label]
    print(f"{label}: b = {b.tolist()}")
    print("  condensed: " + (", ".join(
        f"{k} {m:.6f}" for k, m in zip(SOLIDS, r["m"]) if m > 1e-8) or "none"))
    print("  slack kJ/mol: " + ", ".join(
        f"{k} {abs(s * RT) if abs(s) < 1e-8 else s * RT:.2f}"
        for k, s in zip(SOLIDS, r["slack"])))
    print("  lambda kJ/mol: " + ", ".join(
        f"{e} {q * RT:.2f}" for e, q in zip(ELEMENTS, r["lam"])))
    print(f"  gaseous Mo = {A_gas[3] @ r['n']:.3e} mol/mol")
print("Feed B gas, mol per mol Mo: " + ", ".join(
    f"{k} {rB['n'][list(GAS).index(k)]:.4f}" for k in ("H2", "H2O", "H2S")))
print(f"Largest common gas-only amount, feed B: {abs(common_dry):.4f} mol/mol")
print(f"  same with one H2O added: {common_wet:.4f} mol/mol")
print(f"Wet feed B: b = {wet_feed.tolist()}; final: {', '.join(wet_phases)}")
print("Wet feed B gas-only slacks, kJ/mol:")
print("  " + ", ".join(f"{k} {s * RT:.2f}"
                       for k, s in zip(SOLIDS, slack_gas_only)))
print(f"Gas-only LP decrease bound = {gas_only_bound:.2f} RT mol")
print(f"Largest equilibrium LP bound = "
      f"{max(abs(q) for q in bounds_lp.values()):.1e} RT mol")
tau, primal, dual = rB["path"][2]
print(f"Barrier tau = {tau:.2f} mol: gap = {primal - dual:.6f} RT mol")
print(f"Multiplier finite-difference error = {price_error:.1e} RT")
print(f"Extent-search error = {search_error:.1e} mol/mol")
print(f"Oxide-to-sulfide reaction energy = {reaction:.1f} kJ/mol")
print(f"Boundary S/Mo: solver {boundary:.6f}, formula {boundary_formula:.6f}")
print(f"Boundary with MoS2 +10 kJ/mol: S/Mo = {boundary_data:.6f}")
print(f"Rough separation energy = {separation_mev:.0f} meV/A^2")
print(f"Free-monolayer cost = {monolayer_kj:.2f} kJ/mol")
print(f"Boundary with monolayer cost: S/Mo = {boundary_mono:.6f}")
print(f"Rough |B| = {virial_cm3:.0f} cm3/mol; |B|p/RT = {imperfection:.2e}")
print(f"Added HS (60 kJ/mol): fraction {hs_fraction:.2e}")
print(f"  change in MoS2 amount = {hs_change:.1e} mol/mol")
print(f"Tube radius {radius_cm} cm, length {length_cm:.0f} cm")
print(f"Flow {flow_sccm:.0f} sccm; rough D = {diffusivity:.0f} cm2/s")
print(f"Diffusion time = {diffusion:.2f} s; residence time = {residence:.2f} s")
print(f"Mo supply {supply_umol:.0f} umol over {area_cm2:.0f} cm2")
print(f"Rough lattice {lattice_nm} nm; layer spacing {layer_nm} nm")
for label in ("A sulfur-poor", "B sulfur-rich"):
    amount = results[label]["m"][0]
    print(f"{label[0]}: MoS2 limit {layers * amount:.2f} layers, "
          f"{layers * amount * layer_nm:.2f} nm")
print("every check passed")
```

Printed output:

```
T = 1000 K; p = 100 Torr; RT = 8.3145 kJ/mol
ln(p/1 bar) = -2.0150; Ar/Mo = 1000 mol/mol
Rough formation energies, kJ/mol:
  H2 0, O2 0, S2 0, H2O -190, H2S -40
  SO2 -290, SO3 -295, MoO3 -300, H2MoO4 -640, Mo3O9 -1400
  MoS2(s) -215, MoO2(s) -410, MoO3(s) -490, Mo(s) 0, S(l) 5
Element totals [H, O, S, Mo] and amounts, mol per mol Mo:
A sulfur-poor: b = [12.0, 3.0, 1.0, 1.0]
  condensed: MoS2(s) 0.498192, MoO2(s) 0.501807
  slack kJ/mol: MoS2(s) 0.00, MoO2(s) 0.00, MoO3(s) 115.78, Mo(s) 18.44, S(l) 103.28
  lambda kJ/mol: H -31.36, O -195.78, S -98.28, Mo -18.44
  gaseous Mo = 1.457e-08 mol/mol
B sulfur-rich: b = [20.0, 3.0, 5.0, 1.0]
  condensed: MoS2(s) 1.000000
  slack kJ/mol: MoS2(s) 0.00, MoO2(s) 102.84, MoO3(s) 215.96, Mo(s) 126.60, S(l) 49.20
  lambda kJ/mol: H -31.01, O -193.12, S -44.20, Mo -126.60
  gaseous Mo = 1.280e-13 mol/mol
C hydrogen-rich: b = [202.0, 3.0, 1.0, 1.0]
  condensed: MoS2(s) 0.485402, Mo(s) 0.514598
  slack kJ/mol: MoS2(s) 0.00, MoO2(s) 27.97, MoO3(s) 166.95, Mo(s) 0.00, S(l) 112.50
  lambda kJ/mol: H -18.43, O -218.98, S -107.50, Mo 0.00
  gaseous Mo = 4.647e-11 mol/mol
D oxygen leak: b = [20.0, 43.0, 5.0, 1.0]
  condensed: none
  slack kJ/mol: MoS2(s) 788.90, MoO2(s) 56.95, MoO3(s) 4.64, Mo(s) 411.57, S(l) 301.16
  lambda kJ/mol: H -108.80, O -27.69, S -296.16, Mo -411.57
  gaseous Mo = 1.000e+00 mol/mol
Feed B gas, mol per mol Mo: H2 4.3665, H2O 2.9993, H2S 2.6342
Largest common gas-only amount, feed B: 0.0000 mol/mol
  same with one H2O added: 0.1111 mol/mol
Wet feed B: b = [22.0, 4.0, 5.0, 1.0]; final: MoS2(s)
Wet feed B gas-only slacks, kJ/mol:
  MoS2(s) -249.56, MoO2(s) -119.90, MoO3(s) 4.49, Mo(s) -118.67, S(l) 47.05
Gas-only LP decrease bound = 30.02 RT mol
Largest equilibrium LP bound = 8.0e-13 RT mol
Barrier tau = 0.01 mol: gap = 0.050000 RT mol
Multiplier finite-difference error = 2.5e-07 RT
Extent-search error = 1.5e-08 mol/mol
Oxide-to-sulfide reaction energy = -105.0 kJ/mol
Boundary S/Mo: solver 2.005433, formula 2.005431
Boundary with MoS2 +10 kJ/mol: S/Mo = 2.009917
Rough separation energy = 20 meV/A^2
Free-monolayer cost = 17.11 kJ/mol
Boundary with monolayer cost: S/Mo = 2.015215
Rough |B| = 100 cm3/mol; |B|p/RT = 1.60e-04
Added HS (60 kJ/mol): fraction 6.49e-07
  change in MoS2 amount = 0.0e+00 mol/mol
Tube radius 1.25 cm, length 20 cm
Flow 100 sccm; rough D = 3 cm2/s
Diffusion time = 0.52 s; residence time = 2.12 s
Mo supply 1 umol over 100 cm2
Rough lattice 0.32 nm; layer spacing 0.62 nm
A: MoS2 limit 2.66 layers, 1.65 nm
B: MoS2 limit 5.34 layers, 3.31 nm
every check passed
```
